# Silicon displacement by a gamma ray through a Compton electron: test program

```python
"""
Result under test: a 1.33 MeV photon can give a free electron about 1.12 MeV,
and that electron can give a silicon atom about 182 eV (184 eV if the electron
energy is rounded to 1.12 MeV and the mass to 28 u), above the displacement
threshold of silicon.
Symbols (c = 1, energies, momenta and masses in MeV unless marked eV):
  k photon energy, m electron mass, M silicon atomic mass,
  E electron kinetic energy, T recoil kinetic energy, Td displacement threshold.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc

m = pc['electron mass energy equivalent in MeV'][0]
u = pc['atomic mass constant energy equivalent in MeV'][0]
alpha = pc['fine-structure constant'][0]
kB = pc['Boltzmann constant in eV/K'][0]
k = 1.33
mass_number_mean = 28.085
M = mass_number_mean * u
Z = 14
eV = 1e-6


def kinetic(p_squared, mass):
    """Relativistic kinetic energy without cancellation."""
    return p_squared / (mass + np.sqrt(mass**2 + p_squared))


def collide(p0, mass, target, angle):
    """Solve the conservation laws for a target at rest.
    Returns final projectile momentum and target kinetic energy."""
    def recoil(p1):
        px = p0 - p1 * np.cos(angle)
        py = p1 * np.sin(angle)
        return kinetic(px**2 + py**2, target)

    def energy_balance(p1):
        return np.hypot(p0, mass) - np.hypot(p1, mass) - recoil(p1)
    p1 = brentq(energy_balance, 0.0, p0, xtol=1e-15, rtol=1e-15)
    return p1, recoil(p1)


def head_on_moving(p0, mass, pt, target):
    """Final target kinetic energy in a head-on collision with a moving
    target, by reversing momenta in the centre-of-mass frame."""
    Et = np.hypot(pt, target)
    beta = (p0 + pt) / (np.hypot(p0, mass) + Et)
    gamma = 1 / np.sqrt(1 - beta**2)
    p_cm = gamma * (pt - beta * Et)
    E_cm = gamma * (Et - beta * pt)
    p_final = gamma * (-p_cm + beta * E_cm)
    return kinetic(p_final**2, target)


# Derived formulas
def max_transfer(p, mass, target):
    s = mass**2 + target**2 + 2 * target * np.hypot(p, mass)
    return 2 * target * p**2 / s


def compton_electron(k, phi):
    c = 1 - np.cos(phi)
    return k**2 * c / (m + k * c)


def momentum(E):
    return np.sqrt(E * (E + 2 * m))


def heavy_limit(E, target):
    return 2 * E * (E + 2 * m) / target


E = 2 * k**2 / (m + 2 * k)
p = momentum(E)
T = max_transfer(p, m, M)
T_heavy = heavy_limit(E, M)
T_nonrel = 4 * m * M * E / (M + m)**2
T_rounded = heavy_limit(1.12, 28 * u)
T_E_rounded = heavy_limit(1.12, M)

# Photon on electron: conservation laws against the formulas
angles = np.radians(np.arange(10, 181, 10))
electron_energies = np.array([collide(k, 0.0, m, a)[1] for a in angles])
assert np.allclose(electron_energies, compton_electron(k, angles), rtol=1e-9)
assert np.all(np.diff(electron_energies) > 0)
assert abs(electron_energies[-1] / E - 1) < 1e-9

# Electron on silicon: largest transfer and angular law
beta_cm = p / (np.hypot(p, m) + M)
gamma_cm = 1 / np.sqrt(1 - beta_cm**2)
recoils = []
for a in angles:
    p1, recoil = collide(p, m, M, a)
    along = gamma_cm * (p1 * np.cos(a) - beta_cm * np.hypot(p1, m))
    cos_cm = along / np.hypot(along, p1 * np.sin(a))
    assert abs(recoil / (T * (1 - cos_cm) / 2) - 1) < 1e-7
    recoils.append(recoil)
assert np.all(np.diff(recoils) > 0)
assert abs(recoils[-1] / T - 1) < 1e-8
heavy_error = T_heavy / recoils[-1] - 1
assert abs(heavy_error / (2 * (E + m) / M) - 1) < 0.01
assert T_nonrel < 0.5 * recoils[-1]
assert abs(recoils[-1] * (1 + E / (2 * m))**-1 / T_nonrel - 1) < 1e-3

# The stated values: 1.12 MeV, and 184 eV with E = 1.12 MeV and mass 28 u
assert round(electron_energies[-1], 2) == 1.12
assert abs(T_rounded / eV - 184) < 0.5
assert abs(recoils[-1] / eV - 184) < 2.0

# Direct photon recoil of the atom
T_direct = max_transfer(k, 0.0, M)
assert abs(collide(k, 0.0, M, np.pi)[1] / T_direct - 1) < 1e-8
assert abs(2 * k**2 / M / T_direct - 1) < 1e-3

# Thresholds: closed inversions against the conservation-law solver
threshold_rows = []
for Td_eV in (15.0, 30.0):
    Td = Td_eV * eV
    assert recoils[-1] > Td
    E_min = np.sqrt(m**2 + M * Td / 2) - m
    E_solved = brentq(lambda e: collide(momentum(e), m, M, np.pi)[1] - Td,
                      0.01, 2.0)
    assert abs(E_min / E_solved - 1) < 1e-3
    k_min = (E_min + np.sqrt(E_min**2 + 2 * m * E_min)) / 2
    k_solved = brentq(lambda q: collide(q, 0.0, m, np.pi)[1] - E_min,
                      0.01, 2.0)
    assert abs(k_min / k_solved - 1) < 1e-8
    phi_min = np.arccos(1 - m * E_min / (k * (k - E_min)))
    assert abs(collide(k, 0.0, m, phi_min)[1] / E_min - 1) < 1e-8
    theta_d = 2 * np.arcsin(np.sqrt(Td / T))
    # centre-of-mass and laboratory angles nearly agree for a heavy target
    assert abs(collide(p, m, M, theta_d)[1] / Td - 1) < 1e-3
    threshold_rows.append((Td_eV, E_min, k_min, phi_min, theta_d))

# Neglected effects
assert abs(head_on_moving(p, m, 0.0, M) / recoils[-1] - 1) < 1e-8
temperature = 300.0
e_one = kB * temperature / 2 * eV
p_thermal = np.sqrt(2 * M * e_one)
shift_thermal = 2 * np.sqrt(T * e_one)
shift_boost = head_on_moving(p, m, p_thermal, M) - T
assert abs(shift_boost / shift_thermal - 1) < 0.02  # second-order term left out

E_valence = head_on_moving(k, 0.0, alpha * m, m)
E_K = head_on_moving(k, 0.0, Z * alpha * m, m)
T_valence = max_transfer(momentum(E_valence), m, M)
T_K = max_transfer(momentum(E_K), m, M)

slope = 4 * (E + m) / M
step = 1e-3
slope_numeric = (collide(momentum(E + step), m, M, np.pi)[1]
                 - collide(momentum(E - step), m, M, np.pi)[1]) / (2 * step)
assert abs(slope / slope_numeric - 1) < 1e-3
stopping_eV_nm = 0.35
path_nm = 1e4
loss = stopping_eV_nm * path_nm * eV
T_after_loss = max_transfer(momentum(E - loss), m, M)
T_28 = max_transfer(p, m, 27.977 * u)
T_photoelectron = max_transfer(momentum(k), m, M)
# Subtracting the sizes of these five shifts leaves the recoil above 30 eV
total_shift = (shift_thermal + abs(T_valence - T) + abs(T_K - T)
               + abs(T_after_loss - T) + abs(T_28 - T))
assert T - total_shift > 30 * eV

print(f"photon energy k                         {k:.2f} MeV")
print(f"electron mass m                         {m:.4f} MeV")
print(f"silicon mean atomic mass                {mass_number_mean:.3f} u")
print(f"silicon atomic mass M                   {M:.1f} MeV")
print(f"backscattered photon energy             {k - E:.4f} MeV")
print(f"largest Compton electron energy E       {E:.4f} MeV")
print(f"electron momentum p                     {p:.4f} MeV")
print(f"E + 2m                                  {E + 2*m:.4f} MeV")
print(f"largest recoil, exact                   {T/eV:.2f} eV")
print(f"largest recoil, heavy-target formula    {T_heavy/eV:.2f} eV")
print(f"relative error of heavy-target formula  {heavy_error:.2e}")
print(f"recoil with E = 1.12 MeV, mean mass     {T_E_rounded/eV:.2f} eV")
print(f"recoil with E = 1.12 MeV, mass 28 u     {T_rounded/eV:.2f} eV")
print(f"non-relativistic recoil                 {T_nonrel/eV:.2f} eV")
print(f"relativistic factor 1 + E/2m            {1 + E/(2*m):.3f}")
print(f"direct elastic photon recoil, largest   {T_direct/eV:.1f} eV")
for Td_eV, E_min, k_min, phi_min, theta_d in threshold_rows:
    print(f"assumed rough threshold Td              {Td_eV:.0f} eV")
    print(f"  largest recoil / Td                   {T/eV/Td_eV:.1f}")
    print(f"  least electron energy                 {E_min:.3f} MeV")
    print(f"  least photon energy, Compton route    {k_min:.3f} MeV")
    print(f"  least photon angle at 1.33 MeV        {np.degrees(phi_min):.1f} deg")
    print(f"  least c.m. electron angle at full E   {np.degrees(theta_d):.1f} deg")
print(f"temperature                             {temperature:.0f} K")
print(f"thermal shift of recoil, formula        {shift_thermal/eV:.2f} eV")
print(f"thermal shift of recoil, boosts         {shift_boost/eV:.2f} eV")
print(f"E, moving valence electron              {E_valence:.4f} MeV")
print(f"recoil change, valence electron         {(T_valence-T)/eV:.2f} eV")
print(f"E, moving K electron                    {E_K:.4f} MeV")
print(f"recoil change, K electron               {(T_K-T)/eV:.2f} eV")
print(f"recoil change per keV of electron       {slope*1e3:.3f} eV/keV")
print(f"assumed rough stopping power            {stopping_eV_nm:.2f} eV/nm")
print(f"assumed short path in silicon           {path_nm:.0f} nm")
print(f"electron energy lost on path            {loss*1e3:.2f} keV")
print(f"recoil change from this loss            {(T_after_loss-T)/eV:.2f} eV")
print(f"recoil for silicon-28 (27.977 u)        {T_28/eV:.2f} eV")
print(f"recoil from photoelectron, no binding   {T_photoelectron/eV:.1f} eV")
print(f"sum of sizes of the five small shifts   {total_shift/eV:.1f} eV")
print("tests ok")
```

Printed output:

```
photon energy k                         1.33 MeV
electron mass m                         0.5110 MeV
silicon mean atomic mass                28.085 u
silicon atomic mass M                   26161.0 MeV
backscattered photon energy             0.2143 MeV
largest Compton electron energy E       1.1157 MeV
electron momentum p                     1.5443 MeV
E + 2m                                  2.1377 MeV
largest recoil, exact                   182.31 eV
largest recoil, heavy-target formula    182.33 eV
relative error of heavy-target formula  1.24e-04
recoil with E = 1.12 MeV, mean mass     183.41 eV
recoil with E = 1.12 MeV, mass 28 u     183.96 eV
non-relativistic recoil                 87.17 eV
relativistic factor 1 + E/2m            2.092
direct elastic photon recoil, largest   135.2 eV
assumed rough threshold Td              15 eV
  largest recoil / Td                   12.2
  least electron energy                 0.165 MeV
  least photon energy, Compton route    0.304 MeV
  least photon angle at 1.33 MeV        19.0 deg
  least c.m. electron angle at full E   33.3 deg
assumed rough threshold Td              30 eV
  largest recoil / Td                   6.1
  least electron energy                 0.297 MeV
  least photon energy, Compton route    0.462 MeV
  least photon angle at 1.33 MeV        27.2 deg
  least c.m. electron angle at full E   47.9 deg
temperature                             300 K
thermal shift of recoil, formula        3.07 eV
thermal shift of recoil, boosts         3.08 eV
E, moving valence electron              1.1175 MeV
recoil change, valence electron         0.45 eV
E, moving K electron                    1.1424 MeV
recoil change, K electron               6.70 eV
recoil change per keV of electron       0.249 eV/keV
assumed rough stopping power            0.35 eV/nm
assumed short path in silicon           10000 nm
electron energy lost on path            3.50 keV
recoil change from this loss            -0.87 eV
recoil for silicon-28 (27.977 u)        183.01 eV
recoil from photoelectron, no binding   239.1 eV
sum of sizes of the five small shifts   11.8 eV
tests ok
```
